# The factor one half in current transients from uniform electron traps: a program that tests the result

```python
"""
Result under test: uniformly distributed electron traps in a one-sided depletion
region 0 < x < W, at constant bias, give the current transient
    I(t) = (1/2) q A W N_t e_n exp(-e_n t).
q: elementary charge, A: area, N_t: trap density, N_d: donor density,
e_n: emission rate, V: band bending less kT/q, W = sqrt(2 eps V/(q N_d)).
The Poisson solver uses lengths in Debye lengths, potentials in kT/q and
densities in N_d.  It keeps the mobile electrons, so the depletion edge is
neither sharp nor treated as an electrode.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.special import airy

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e

# ---------- inputs (SI inside; rough typical values for silicon) ----------
T = 220.0
V = 10.0
N_d = 1e21
N_t = 1e19
area = 1e-6
eps = 11.7 * const.epsilon_0
trap_depth = 0.45            # eV below the conduction band
sigma = 4e-19                # m^2, capture cross section
mass_dos, mass_thermal, mass_light = 1.08, 0.26, 0.19
barrier = 0.80               # eV, Schottky barrier
donor_depth = 0.045          # eV
richardson = 1.1e6           # A/(m^2 K^2)
mobility, v_sat = 0.20, 1e5  # m^2/(V s), m/s
series_R = 100.0             # ohm
breakdown_field = 3e7        # V/m

kT = k_B * T
kT_eV = kT / q
debye = np.sqrt(eps * kT / (q**2 * N_d))
W = np.sqrt(2 * eps * V / (q * N_d))
N_c = 2 * (mass_dos * m_e * kT / (2 * np.pi * hbar**2))**1.5
v_th = np.sqrt(3 * kT / (mass_thermal * m_e))
e_n = sigma * v_th * N_c * np.exp(-trap_depth / kT_eV)
fermi_depth = kT_eV * np.log(N_c / N_d)
lam = W * np.sqrt((trap_depth - fermi_depth - kT_eV) / V)
V_pulse = barrier - fermi_depth - kT_eV
W_pulse = np.sqrt(2 * eps * V_pulse / (q * N_d))


# ---------- test: induced charge from an explicit sum over images ----------
def induced_fraction_images(x0, radius=10.0, n_max=20000):
    """Charge on a disc of plane x=0 for a unit charge at x0; planes at 0 and 1."""
    n = np.arange(-n_max, n_max + 1)

    def disc_flux(a):
        return 0.5 * (np.sign(a) - a / np.sqrt(a**2 + radius**2))
    return np.sum(disc_flux(2.0 * n + x0) - disc_flux(2.0 * n - x0))


for x0 in (0.15, 0.4, 0.8):
    assert abs(induced_fraction_images(x0) - (1 - x0)) < 1e-6

# ---------- nonlinear Poisson equation with mobile electrons ----------
w_red = W / debye
bending = V / kT_eV + 1.0


def solve_poisson(layers, bulk_free=1.0, cells=3200):
    """layers: (density of trapped electrons, start, end).
    Returns x, potential, field at the contact, number of free electrons."""
    h = w_red / cells
    x = h * np.arange(cells + int(15 / h) + 1)
    low, high = np.maximum(x - h / 2, 0), x + h / 2
    trapped = np.zeros_like(x)
    for density, start, end in layers:
        overlap = np.minimum(high, end) - np.maximum(low, start)
        trapped += density * np.maximum(overlap, 0) / (high - low)
    u = -bending * np.maximum(1 - x / w_red, 0)**2
    u[0], u[-1] = -bending, 0.0
    converged = False
    for _ in range(60):
        free = bulk_free * np.exp(u)
        residual = (u[:-2] - 2 * u[1:-1] + u[2:]) / h**2 \
            - (free - 1 + trapped)[1:-1]
        band = np.full((3, len(x) - 2), 1 / h**2)
        band[1] = -2 / h**2 - free[1:-1]
        step = solve_banded((1, 1), band, -residual)
        u[1:-1] = np.minimum(u[1:-1] + step, 1.0)
        if np.max(np.abs(step)) < 1e-7:
            converged = True
            break
    assert converged
    free = bulk_free * np.exp(u)
    field = (u[1] - u[0]) / h - h / 2 * (free[0] - 1 + trapped[0])
    electrons = h * (free.sum() - 0.5 * (free[0] + free[-1]))
    return x, u, field, electrons


def emission_response(start, end, density, cells=3200):
    """Contact charge and free electrons gained per electron emitted."""
    more = solve_poisson([(density, start, end)], cells=cells)
    less = solve_poisson([(-density, start, end)], cells=cells)
    emitted = 2 * density * (end - start)
    return (less[2] - more[2]) / emitted, (less[3] - more[3]) / emitted


# single sheets: the weighting function
h0 = w_red / 3200
sheet_rows = []
for s in (0.1, 0.3, 0.5, 0.7, 0.9):
    centre = s * w_red
    got = emission_response(centre - h0 / 2, centre + h0 / 2, 0.5)[0]
    assert abs(got - (1 - s)) < 2e-3
    sheet_rows.append((s, got, 1 - s))

# uniform traps: the half, and the fate of the other half
half, stay = emission_response(0, w_red, 1e-3)
half_coarse = emission_response(0, w_red, 1e-3, cells=1600)[0]
assert abs(half - 0.5) < 2e-3 and abs(stay - 0.5) < 2e-3
assert abs(half - half_coarse) < 1e-4


# partial layers, in units of the ideal W/2
def layer_factor(a, b):
    return ((W - a)**2 - (W - b)**2) / W**2


zones = {"all but edge layer": (0.0, W - lam),
         "long pulse": (W_pulse - lam, W - lam),
         "only traps beyond zero-bias edge": (W_pulse, W - lam)}
for a, b in zones.values():
    assert 0 <= a < b
    per_electron = emission_response(a / debye, b / debye, 1e-3)[0]
    assert abs(per_electron * (b - a) / (W / 2) - layer_factor(a, b)) < 1e-3

# depth at which the trap level crosses the Fermi level
x_grid, u_grid, _, _ = solve_poisson([])
crossing = np.interp(-(trap_depth - fermi_depth) / kT_eV, u_grid, x_grid)
assert abs(crossing - (W - lam) / debye) < 0.02

# moving edge, on a case with many traps: N_t/N_d = 0.2
ratio = 0.2
filled = solve_poisson([(ratio, 0, 1e9)], bulk_free=1 - ratio)
emptied = solve_poisson([(ratio, w_red, 1e9)], bulk_free=1 - ratio)
charge_poisson = emptied[2] - filled[2]


def moving_current(t):
    occupied = ratio * np.exp(-t)
    return 0.5 * w_red / np.sqrt(1 - occupied) * occupied


charge_moving = quad(moving_current, 0, 40)[0]
charge_fixed = 0.5 * w_red * ratio
assert abs(charge_poisson / charge_moving - 1) < 5e-3
assert abs(charge_poisson / charge_fixed - 1) > 0.03

# ---------- field-assisted emission: thermal density of band states ----------
F_max = q * N_d * W / eps
mass = mass_light * m_e


def field_exponent(field):
    return (hbar * q * field)**2 / (24 * mass * kT**3)


length = (hbar**2 / (2 * mass * q * F_max))**(1 / 3)
s_field = q * F_max * length / kT
y = np.linspace(-14, 45 / s_field, 60001)
states = simpson(airy(-y)[0]**2 * np.exp(-s_field * y), x=y) / length
states_no_field = np.sqrt(mass * kT / (2 * np.pi * hbar**2))
assert abs(states / states_no_field / np.exp(field_exponent(F_max)) - 1) < 1e-5
current_enhancement = quad(
    lambda z: 2 * (1 - z) * np.exp(field_exponent(F_max * (1 - z))), 0, 1)[0]

# ---------- times, leakage ----------
relaxation = eps / (q * N_d * mobility)
transit = relaxation * np.log(W / debye) + (W - debye) / v_sat


def slowness(x):
    drift = mobility * F_max * (1 - x / W)
    return (1 + drift / v_sat) / drift


transit_direct = W * quad(lambda z: slowness(z * W), 0, 1 - debye / W)[0]
assert abs(transit_direct / transit - 1) < 1e-6
capacitance = eps * area / W
lowering = np.sqrt(q * F_max / (4 * np.pi * eps))
leakage = area * richardson * T**2 * np.exp(-(barrier - lowering) / kT_eV)
un_ionized = 2 * N_d / N_c * np.exp(donor_depth / kT_eV)

# ---------- main results ----------
I_0 = 0.5 * q * area * W * N_t * e_n
Q_total = 0.5 * q * area * W * N_t
assert abs(quad(lambda t: I_0 * np.exp(-t), 0, 50)[0] / e_n / Q_total - 1) < 1e-8
assert transit * e_n < 1e-6 and series_R * capacitance * e_n < 1e-5
assert leakage < 0.01 * I_0 and F_max < breakdown_field

print(f"temperature {T:.0f} K, kT {kT_eV:.5f} eV")
print(f"band bending less kT/q: {V:.1f} V; area {area*1e6:.1f} mm2")
print(f"donors {N_d*1e-6:.1e} cm-3, traps {N_t*1e-6:.1e} cm-3")
print(f"relative permittivity {eps/const.epsilon_0:.1f}")
print(f"trap depth (rough) {trap_depth:.2f} eV")
print(f"capture cross section (rough) {sigma*1e4:.1e} cm2")
print(f"masses: density {mass_dos}, thermal {mass_thermal}, light {mass_light} m_e")
print(f"band state density {N_c*1e-6:.3e} cm-3")
print(f"thermal velocity {v_th*100:.3e} cm/s")
print(f"emission rate {e_n:.2f} 1/s, time constant {1e3/e_n:.2f} ms")
print(f"depletion width W {W*1e6:.4f} um, Debye length {debye*1e6:.4f} um")
print(f"initial current, ideal {I_0*1e12:.2f} pA")
print(f"current without the half {2*I_0*1e12:.2f} pA")
print(f"total transient charge {Q_total*1e12:.3f} pC")
print(f"electrons emitted {area*W*N_t:.3e}")
print("x/W, charge fraction from Poisson, 1-x/W:")
for s, got, expected in sheet_rows:
    print(f"  {s:.1f}  {got:.5f}  {expected:.5f}")
print(f"uniform traps, contact fraction from Poisson {half:.5f}")
print(f"  fraction staying at the edge {stay:.5f}")
print(f"  shift on halving the mesh step {half-half_coarse:.1e}")
print(f"inward edge shift {W*N_t/(2*N_d)*1e9:.2f} nm")
print("N_t/N_d = 0.2, charge in q N_d A Debye lengths:")
print(f"  Poisson {charge_poisson:.4f}, moving edge {charge_moving:.4f}")
print(f"  fixed W of emptied traps {charge_fixed:.4f}")
print(f"Fermi level {fermi_depth:.4f} eV below the band")
print(f"lambda {lam*1e6:.4f} um, lambda/W {lam/W:.4f}")
print(f"Schottky barrier (rough) {barrier:.2f} eV")
print(f"zero-bias bending less kT/q {V_pulse:.4f} V, width {W_pulse*1e6:.4f} um")
print("zone: a (um), b (um), current/ideal, current (pA), charge/electron (q):")
for name, (a, b) in zones.items():
    f = layer_factor(a, b)
    print(f"  {name}: {a*1e6:.3f}, {b*1e6:.3f}, {f:.4f}, "
          f"{f*I_0*1e12:.2f}, {1-(a+b)/(2*W):.4f}")
width_change = 100 * (1 / np.sqrt(1 - N_t / N_d) - 1)
print(f"initial current rise from the wider start {width_change:.2f} %")
print(f"largest field {F_max*1e-8:.4f} MV/cm")
print(f"  share of rough breakdown field {F_max/breakdown_field:.3f}")
print(f"field-assisted rate at contact (light mass in all valleys, thermal weights), factor {np.exp(field_exponent(F_max)):.4f}")
print(f"  initial current, factor {current_enhancement:.4f}")
print(f"image-force lowering {lowering:.4f} eV")
print(f"thermionic leakage {leakage*1e12:.2e} pA")
print(f"un-ionized donors in neutral layer {100*un_ionized:.3f} %")
print(f"mobility (rough) {mobility*1e4:.0f} cm2/Vs, v_sat (rough) {v_sat*100:.0e} cm/s")
print(f"dielectric relaxation {relaxation*1e12:.2f} ps")
print(f"longest transit to one Debye length from edge {transit*1e12:.1f} ps")
print(f"capacitance {capacitance*1e12:.2f} pF")
print(f"RC time with {series_R:.0f} ohm: {series_R*capacitance*1e9:.2f} ns")
print("all assertions hold")
```

It prints:

```
temperature 220 K, kT 0.01896 eV
band bending less kT/q: 10.0 V; area 1.0 mm2
donors 1.0e+15 cm-3, traps 1.0e+13 cm-3
relative permittivity 11.7
trap depth (rough) 0.45 eV
capture cross section (rough) 4.0e-15 cm2
masses: density 1.08, thermal 0.26, light 0.19 m_e
band state density 1.769e+19 cm-3
thermal velocity 1.961e+07 cm/s
emission rate 68.18 1/s, time constant 14.67 ms
depletion width W 3.5961 um, Debye length 0.1107 um
initial current, ideal 196.41 pA
current without the half 392.83 pA
total transient charge 2.881 pC
electrons emitted 3.596e+07
x/W, charge fraction from Poisson, 1-x/W:
  0.1  0.90000  0.90000
  0.3  0.70000  0.70000
  0.5  0.50000  0.50000
  0.7  0.30000  0.30000
  0.9  0.10002  0.10000
uniform traps, contact fraction from Poisson 0.50038
  fraction staying at the edge 0.49962
  shift on halving the mesh step -8.9e-09
inward edge shift 17.98 nm
N_t/N_d = 0.2, charge in q N_d A Debye lengths:
  Poisson 3.4317, moving edge 3.4290
  fixed W of emptied traps 3.2480
Fermi level 0.1854 eV below the band
lambda 0.5636 um, lambda/W 0.1567
Schottky barrier (rough) 0.80 eV
zero-bias bending less kT/q 0.5956 V, width 0.8776 um
zone: a (um), b (um), current/ideal, current (pA), charge/electron (q):
  all but edge layer: 0.000, 3.032, 0.9754, 191.59, 0.5784
  long pulse: 0.314, 3.032, 0.8084, 158.78, 0.5347
  only traps beyond zero-bias edge: 0.878, 3.032, 0.5469, 107.42, 0.4563
initial current rise from the wider start 0.50 %
largest field 0.0556 MV/cm
  share of rough breakdown field 0.185
field-assisted rate at contact (light mass in all valleys, thermal weights), factor 1.0788
  initial current, factor 1.0389
image-force lowering 0.0262 eV
thermionic leakage 9.98e-02 pA
un-ionized donors in neutral layer 0.121 %
mobility (rough) 2000 cm2/Vs, v_sat (rough) 1e+07 cm/s
dielectric relaxation 3.23 ps
longest transit to one Debye length from edge 46.1 ps
capacitance 28.81 pF
RC time with 100 ohm: 2.88 ns
all assertions hold
```
